\section{Extrinsic transconductance and output conductance}

\subsection{Premises and notation}

An n-channel MOSFET has a resistance $R_s$ between its external source terminal S and the source end s of the channel, and a resistance $R_d$ between its external drain terminal D and the drain end d of the channel. The part of the device between s and d is called intrinsic. Capital subscripts denote voltages between external terminals, and small subscripts denote voltages referred to the internal source s. The drain current $I$ is counted positive when it enters at D and leaves at S.

The derivation rests on the following premises.
\begin{enumerate}
\item The bias changes so slowly that capacitive currents vanish, and the gate and the body carry no direct current. The same current $I$ therefore flows through $R_d$, the channel and $R_s$.
\item $R_s>0$ and $R_d\ge 0$ are constants, independent of current and voltage.
\item The intrinsic current is a continuously differentiable function of three internal voltages,
\begin{equation}
I=f(v_{gs},v_{ds},v_{bs}).
\label{eq:intrinsic}
\end{equation}
\item The body is tied to the external source, so that $V_{BS}=0$.
\end{enumerate}

The intrinsic transconductance, output conductance and body transconductance are the partial derivatives
\begin{equation}
g_{mi}=\frac{\partial f}{\partial v_{gs}},\qquad
g_{di}=\frac{\partial f}{\partial v_{ds}},\qquad
g_{mbi}=\frac{\partial f}{\partial v_{bs}},
\label{eq:defint}
\end{equation}
each taken with the other two internal voltages fixed. At the operating points considered, $g_{mi}>0$, $g_{di}>0$ and $g_{mbi}\ge 0$. The extrinsic quantities are derivatives with respect to the terminal voltages,
\begin{equation}
g_m=\left.\frac{\partial I}{\partial V_{GS}}\right|_{V_{DS}},\qquad
g_d=\left.\frac{\partial I}{\partial V_{DS}}\right|_{V_{GS}},
\label{eq:defext}
\end{equation}
both with $V_{BS}=0$.

\subsection{From terminal voltages to internal voltages}

The current flows from s to S through $R_s$, so the internal source lies at a potential $IR_s$ above the external source. The internal drain lies $IR_d$ below the external drain. No current flows in the gate or body lead, so these leads have no voltage drop. Subtracting the potential of s from the potentials of the gate, the internal drain and the body gives
\begin{equation}
v_{gs}=V_{GS}-IR_s,\qquad
v_{ds}=V_{DS}-I(R_s+R_d),\qquad
v_{bs}=-IR_s .
\label{eq:internal}
\end{equation}
The last relation expresses the body connection: the current reverse-biases the body with respect to the internal source, although the two external terminals are joined.

Inserting \eqref{eq:internal} into \eqref{eq:intrinsic} yields an implicit equation for the current. With
\begin{equation}
\Phi(I)=I-f\bigl(V_{GS}-IR_s,\;V_{DS}-I(R_s+R_d),\;-IR_s\bigr),
\label{eq:phi}
\end{equation}
the operating point is a root of $\Phi(I)=0$ at fixed terminal voltages. The chain rule gives the slope
\begin{equation}
\frac{d\Phi}{dI}=1+(g_{mi}+g_{mbi})R_s+g_{di}(R_s+R_d)\equiv D .
\label{eq:D}
\end{equation}
Each added term is non-negative and $g_{mi}R_s$ is positive, so $D>1$. Two consequences follow. On any interval of trial currents where the sign premises hold, $\Phi$ increases strictly and has at most one root. At a root, the implicit function theorem applies because $D\neq0$, so $I$ is a differentiable function of $V_{GS}$ and $V_{DS}$ and the derivatives in \eqref{eq:defext} exist.

\subsection{The extrinsic conductances}

The total differential of \eqref{eq:intrinsic} is
\begin{equation}
dI=g_{mi}\,dv_{gs}+g_{di}\,dv_{ds}+g_{mbi}\,dv_{bs}.
\end{equation}
Because the resistances are constant, the differentials of \eqref{eq:internal} are
\begin{equation}
dv_{gs}=dV_{GS}-R_s\,dI,\quad
dv_{ds}=dV_{DS}-(R_s+R_d)\,dI,\quad
dv_{bs}=-R_s\,dI .
\label{eq:dv}
\end{equation}
Substitution gives
\begin{equation}
dI=g_{mi}\,dV_{GS}+g_{di}\,dV_{DS}
-\bigl[(g_{mi}+g_{mbi})R_s+g_{di}(R_s+R_d)\bigr]dI .
\end{equation}
Collecting the terms in $dI$ on the left produces the factor $D$ of \eqref{eq:D}:
\begin{equation}
D\,dI=g_{mi}\,dV_{GS}+g_{di}\,dV_{DS}.
\end{equation}
Setting $dV_{DS}=0$ and then $dV_{GS}=0$ gives the two results
\begin{equation}
\boxed{\;g_m=\frac{g_{mi}}{D},\qquad g_d=\frac{g_{di}}{D},\qquad
D=1+(g_{mi}+g_{mbi})R_s+g_{di}(R_s+R_d)\;}
\label{eq:main}
\end{equation}

The three terms added to unity have separate origins. A rise $dI$ lowers $v_{gs}$ by $R_s\,dI$, which reduces the current through $g_{mi}$. It lowers $v_{bs}$ by the same amount, which acts through $g_{mbi}$. It lowers $v_{ds}$ by $(R_s+R_d)\,dI$, which acts through $g_{di}$. The drain resistance enters through the last term alone, since neither $v_{gs}$ nor $v_{bs}$ contains $R_d$.

If the body were tied to the internal source instead, $v_{bs}$ would be zero at every current and $dv_{bs}$ would vanish. The same steps would then give $D$ without the term $g_{mbi}R_s$.

\subsection{Upper bounds}

Let $\chi=g_{mbi}/g_{mi}\ge0$. Dividing the definition of $D$ by $D$ and using \eqref{eq:main} gives
\begin{equation}
(1+\chi)g_mR_s+g_d(R_s+R_d)=1-\frac1D<1 .
\label{eq:sum}
\end{equation}
Both terms on the left are positive, so each is smaller than one:
\begin{equation}
g_m<\frac{1}{(1+\chi)R_s}\le\frac1{R_s},\qquad
g_d<\frac{1}{R_s+R_d}.
\label{eq:bounds}
\end{equation}
The first bound on $g_m$ cannot be lowered without further premises. With $\chi$, $g_{di}$ and the resistances fixed,
\begin{equation}
\lim_{g_{mi}\to\infty}\frac{g_{mi}}{1+(1+\chi)g_{mi}R_s+g_{di}(R_s+R_d)}
=\frac{1}{(1+\chi)R_s}.
\label{eq:limit}
\end{equation}
An increase of the intrinsic transconductance therefore raises $g_m$ towards a value set by the source resistance and the body effect.

\subsection{The ratio of the conductances}

The factor $D$ is common to both results in \eqref{eq:main} and cancels in their ratio:
\begin{equation}
\frac{g_m}{g_d}=\frac{g_{mi}}{g_{di}} .
\label{eq:ratio}
\end{equation}
The right side is evaluated at the internal voltages \eqref{eq:internal}. The ratio is thus unchanged by series resistance at a given internal bias.

The same result follows from a displacement at constant current. If $dI=0$, the resistor voltages do not change, and \eqref{eq:dv} reduces to $dv_{gs}=dV_{GS}$, $dv_{ds}=dV_{DS}$ and $dv_{bs}=0$. The condition of constant current, written once with intrinsic and once with extrinsic conductances, gives
\begin{equation}
-\left.\frac{\partial V_{DS}}{\partial V_{GS}}\right|_{I}
=\frac{g_{mi}}{g_{di}}=\frac{g_m}{g_d}.
\end{equation}

The condition of equal internal bias matters. A device without series resistance has the same three internal voltages when its terminals are biased at $V_{GS}-IR_s$, $V_{DS}-I(R_s+R_d)$ and $V_{BS}=-IR_s$. If it is instead biased at the original terminal voltages, its internal voltages differ, and \eqref{eq:ratio} does not relate the two devices.

\subsection{Recovering the intrinsic values}

Equation \eqref{eq:sum} can be solved for $D$ in terms of extrinsic quantities:
\begin{equation}
D=\frac{1}{1-(1+\chi)g_mR_s-g_d(R_s+R_d)} .
\label{eq:extract}
\end{equation}
The denominator equals $1/D$ and is therefore positive. When $R_s$, $R_d$ and $\chi$ are known, measured values of $g_m$ and $g_d$ determine $g_{mi}=Dg_m$ and $g_{di}=Dg_d$ at the internal bias.

If $\chi$ is positive but is set to zero in \eqref{eq:extract}, the denominator becomes larger and the inferred $D$ smaller. Both intrinsic conductances are then underestimated by the same factor.

\subsection{A saturation model for the intrinsic transistor}

A numerical operating point requires a specific function $f$. Let $y$ run from the source end to the drain end of a channel of length $L$ and width $W$, and let $V(y)$ be the channel potential relative to s. The model assumes a mobile charge per area of magnitude $C_{ox}(u-V)$, where $C_{ox}$ is the gate capacitance per area and $u=v_{gs}-V_T(v_{bs})>0$. It also assumes the electron speed
\begin{equation}
v(E)=\frac{\mu E}{1+E/E_c}\quad(E<E_c),\qquad
v(E)=v_s=\frac{\mu E_c}{2}\quad(E\ge E_c),
\end{equation}
with $E=dV/dy$ and constant $\mu$ and $E_c$.

Below saturation the current $I=WC_{ox}(u-V)v(E)$ is the same at every $y$. Multiplication by $1+E/E_c$ and integration from $y=0$ to $L$ give
\begin{equation}
I\left(L+\frac{v_{ds}}{E_c}\right)
=\mu WC_{ox}\left(uv_{ds}-\frac{v_{ds}^2}{2}\right).
\label{eq:channel}
\end{equation}
Constant current requires the speed, and hence $E$, to rise as $u-V$ falls. The field therefore first reaches $E_c$ at the drain end. Let this happen at $v_{ds}=V_s$. There $I=WC_{ox}v_s(u-V_s)$. Writing $a=E_cL$ and $\mu=2v_s/E_c$, and equating this current to that from \eqref{eq:channel}, one finds
\begin{equation}
\frac{2uV_s-V_s^2}{a+V_s}=u-V_s
\quad\Longrightarrow\quad
V_s=\frac{ua}{u+a}.
\end{equation}
The current at this point is $Ku^2/(u+a)$ with $K=WC_{ox}v_s$. For $v_{ds}>V_s$ the model assumes a further linear dependence on drain voltage with coefficient $\lambda$:
\begin{equation}
f=K\frac{u^2}{u+a}\,(1+\lambda v_{ds}).
\label{eq:model}
\end{equation}

The body is uniformly doped with acceptor density $N_A$. In the depletion approximation, with a fixed band bending $\varphi$ at threshold when $v_{bs}=0$, the depletion charge per area at the source end has magnitude $\sqrt{2q\varepsilon_s\varepsilon_0N_A(\varphi-v_{bs})}$, where $\varepsilon_s$ is the relative permittivity of silicon. The model holds this charge constant along the channel. Its change divided by $C_{ox}$ shifts the threshold voltage:
\begin{equation}
V_T=V_{T0}+\gamma\left(\sqrt{\varphi-v_{bs}}-\sqrt{\varphi}\right),\qquad
\gamma=\frac{\sqrt{2q\varepsilon_s\varepsilon_0N_A}}{C_{ox}}.
\label{eq:vt}
\end{equation}
Differentiating \eqref{eq:model} and using $\partial u/\partial v_{gs}=1$ and $\partial u/\partial v_{bs}=-dV_T/dv_{bs}$ gives
\begin{equation}
\begin{aligned}
g_{mi}&=K\frac{u(u+2a)}{(u+a)^2}(1+\lambda v_{ds}),&
g_{di}&=\lambda K\frac{u^2}{u+a},\\
\chi&=\frac{\gamma}{2\sqrt{\varphi-v_{bs}}},&
g_{mbi}&=\chi g_{mi}.
\end{aligned}
\label{eq:modelg}
\end{equation}
All three conductances are positive in this saturated region, as the general derivation requires.

\subsection{Numerical illustration}

Consider a silicon nMOSFET at 300~K with $L=$ 0.18~$\mu$m and $W=$ 10~$\mu$m, biased at $V_{GS}=$ 1.8~V and $V_{DS}=$ 1.8~V, with its body tied to the external source. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute). The remaining parameters are assumed for the model device:
\begin{itemize}
\item series resistances $R_s=$ 20~$\Omega$ and $R_d=$ 25~$\Omega$;
\item a gate dielectric of thickness 4~nm and relative permittivity 3.9;
\item $v_s=$ 8 × 10⁶~cm/s, $E_c=$ 5~V/$\mu$m and $\lambda=$ 0.1~V$^{-1}$;
\item $V_{T0}=$ 0.45~V, $\varphi=$ 0.9~V and $N_A=$ 4 × 10¹⁷~cm$^{-3}$.
\end{itemize}

The capacitance per area is the dielectric permittivity divided by the thickness. It leads to $K=$ 6.91~mA/V and $\gamma=$ 0.422~V$^{1/2}$, while $a=$ 0.900~V. Solving $\Phi(I)=0$ with \eqref{eq:model} gives $I=$ 5.57~mA. The internal voltages follow from \eqref{eq:internal}:
\begin{itemize}
\item $v_{gs}=$ 1.69~V, $v_{ds}=$ 1.55~V and $v_{bs}=$ −0.111~V;
\item the threshold voltage is raised by 24.0~mV, and $u=$ 1.21~V.
\end{itemize}
The saturation voltage is $V_s=$ 0.517~V. It is smaller than $v_{ds}$, so the saturated law applies.

Equation \eqref{eq:modelg} gives $\chi=$ 0.210 and $g_{mbi}=$ 1.37~mA/V. With the intrinsic values in the table below, the three feedback terms are $g_{mi}R_s=$ 0.131, $g_{mbi}R_s=$ 0.0274 and $g_{di}(R_s+R_d)=$ 0.0217. Their sum with unity is $D=$ 1.180. Division by $D$ gives the extrinsic values. The last column applies to the same model with $R_s=R_d=0$ at the same terminal voltages.

\begin{center}
\begin{tabular}{lccc}
\hline
 & Intrinsic & Extrinsic & No resistance \\
\hline
Transconductance (mA/V) & 6.53 & 5.54 & 6.85 \\
Output conductance (mA/V) & 0.482 & 0.408 & 0.559 \\
Ratio & 13.6 & 13.6 & 12.2 \\
\hline
\end{tabular}
\end{center}

The extrinsic transconductance lies below $1/[(1+\chi)R_s]=$ 41.3~mA/V, as \eqref{eq:bounds} requires. The first two columns have the same ratio, in agreement with \eqref{eq:ratio}.

The last column has a smaller ratio because its internal bias differs. In the model,
\begin{equation}
\frac{g_{mi}}{g_{di}}
=\frac{1+\lambda v_{ds}}{\lambda}\left(\frac{2}{u}-\frac{1}{u+a}\right).
\end{equation}
The bracket decreases with $u$, while the prefactor increases with $v_{ds}$. Series resistance lowers both voltages, so the two changes oppose each other. For the present parameters the change of the bracket is the larger one.

The loss of transconductance at fixed terminal voltages can likewise be separated. If $g_{m0}$ denotes the value without resistance, then
\begin{equation}
\frac{g_m}{g_{m0}}=\frac{g_{mi}}{g_{m0}}\,\frac1D .
\end{equation}
The first factor, 0.954, describes the shift of the internal bias. The second, 0.848, describes the feedback of the current change. Their product is 0.809, and the feedback gives the larger reduction.

Finally, inserting the extrinsic values and $\chi$ into \eqref{eq:extract} recovers $g_{mi}=$ 6.53~mA/V. Omitting the body term would give 6.36~mA/V, an underestimate by 2.67 per cent for this model device.